**Fill paths in a sparse factorization: ring, ladder and selected inverse**

For a symmetric matrix \(A=LDL^T\) with unit lower triangular \(L\) and diagonal \(D\), an entry \(L_{ij}\) with \(i>j\) can be nonzero only if a path joins \(i\) and \(j\) through vertices numbered below \(j\). The converse holds for generic entries, and without exception for positive definite \(A\) with nonpositive off-diagonal entries. The program asserts both patterns in exact rational arithmetic on all 1024 graphs with five labelled vertices, and it asserts two cases in which contributions cancel. For tight-binding models with hopping \(-t\), it asserts the closed form of the last row of \(L\) for a six-site ring, and the fill and update counts of ladders with 2 to 12 rungs. Over all orderings, a seven-site ring has 4 fill entries, while a four-rung ladder has between 3 and 11. For ten rungs, rung-by-rung numbering gives 9 fill entries and 55 updates, against 81 and 439 for leg-by-leg numbering. Selected inversion of the ten-rung ladder at \(z=(0.5+0.2i)t\) computes 57 of the 210 distinct entries of \(A^{-1}\), and these are asserted to agree with dense inversion to within \(10^{-11}/t\).

## Numerical check

```python
"""Fill-path theorem for A = L D L^T (A symmetric, L unit lower triangular).

Result under test: for i > j, L_ij can be nonzero only if i and j are joined
by a path whose interior vertices are all numbered below j. The converse holds
for generic entries, and always for positive definite A with nonpositive
off-diagonal entries. It is applied to a ring and a ladder with hopping -t.
Symbols: H hopping matrix, z or E energy, A = H - z, all in units of t;
N ring sites, M ladder rungs, Z = inverse of A. Arrays count from 0,
printed vertex labels count from 1.
"""
from fractions import Fraction
from itertools import combinations, permutations
import random
import numpy as np


def ldl(matrix):
    """Elimination without pivoting; returns strict lower part of L, and D."""
    work = matrix.copy()
    n = len(work)
    lower = np.zeros_like(work)
    pivots = []
    for j in range(n):
        pivots.append(work[j, j])
        column = work[j + 1:, j] / work[j, j]
        lower[j + 1:, j] = column
        row = work[j, j + 1:].copy()
        work[j + 1:, j + 1:] -= column[:, None] * row[None, :]
    return lower, pivots


def nonzeros(lower):
    n = len(lower)
    return {(i, j) for j in range(n) for i in range(j + 1, n)
            if lower[i, j] != 0}


def path_pattern(n, edges):
    """Pairs i > j joined by a path with interior below j, by graph search."""
    neighbours = [set() for _ in range(n)]
    for a, b in edges:
        neighbours[a].add(b)
        neighbours[b].add(a)
    pattern = set()
    for j in range(n):
        visited, stack = {j}, [j]
        while stack:
            v = stack.pop()
            for u in neighbours[v]:
                if u > j:
                    pattern.add((u, j))
                elif u not in visited:
                    visited.add(u)
                    stack.append(u)
    return pattern


def bitmasks(n, edges):
    masks = [0] * n
    for a, b in edges:
        masks[a] |= 1 << b
        masks[b] |= 1 << a
    return masks


def symbolic_columns(masks, order):
    """Remove vertices in order, joining all remaining neighbours of each."""
    current = list(masks)
    columns = [0] * len(masks)
    for v in order:
        members = current[v]
        columns[v] = members
        rest = members
        while rest:
            bit = rest & -rest
            u = bit.bit_length() - 1
            current[u] = (current[u] | members) & ~bit & ~(1 << v)
            rest ^= bit
    return columns


def fill_count(masks, order, edge_total):
    columns = symbolic_columns(masks, order)
    return sum(c.bit_count() for c in columns) - edge_total


def ring_edges(n):
    return [(k, (k + 1) % n) for k in range(n)]


def ladder_edges(rungs, by_rung):
    def site(r, leg):
        return 2 * r + leg if by_rung else r + leg * rungs
    edges = [(site(r, 0), site(r, 1)) for r in range(rungs)]
    edges += [(site(r, leg), site(r + 1, leg))
              for r in range(rungs - 1) for leg in (0, 1)]
    return edges


def hopping_matrix(n, edges):
    h = np.zeros((n, n))
    for a, b in edges:
        h[a, b] = h[b, a] = -1.0
    return h


def fills(pattern, edges):
    original = {(max(e), min(e)) for e in edges}
    return sorted(pattern - original)


def labels(pairs):
    return " ".join(f"({i + 1},{j + 1})" for i, j in pairs)


def updates(pattern, n):
    counts = [sum(1 for _, b in pattern if b == j) for j in range(n)]
    return sum(c * (c + 1) // 2 for c in counts)


# Every graph on five vertices, in exact rational arithmetic.
rng = random.Random(7)
all_pairs = list(combinations(range(5), 2))
graphs_tested = 0
for code in range(2 ** len(all_pairs)):
    edges = [p for k, p in enumerate(all_pairs) if code >> k & 1]
    expected = path_pattern(5, edges)
    same_sign = np.full((5, 5), Fraction(0), dtype=object)
    generic = same_sign.copy()
    for k in range(5):
        same_sign[k, k] = Fraction(5)
        generic[k, k] = Fraction(rng.randint(10**8, 10**9))
    for a, b in edges:
        same_sign[a, b] = same_sign[b, a] = Fraction(-1)
        value = Fraction(rng.choice((-1, 1)) * rng.randint(10**8, 10**9))
        generic[a, b] = generic[b, a] = value
    lower, _ = ldl(same_sign)
    assert nonzeros(lower) == expected
    assert all(lower[p] < 0 for p in expected)
    assert nonzeros(ldl(generic)[0]) == expected
    columns = symbolic_columns(bitmasks(5, edges), range(5))
    symbolic = {(i, j) for j in range(5) for i in range(5)
                if columns[j] >> i & 1}
    assert symbolic == expected
    graphs_tested += 1
print("graphs on 5 vertices tested exactly:", graphs_tested)

# Cancellation: square with half a flux quantum (one hopping sign reversed).
def flux_square(z, second_site_energy=0):
    a = np.full((4, 4), Fraction(0), dtype=object)
    for k in range(4):
        a[k, k] = -Fraction(z)
    a[1, 1] += second_site_energy
    for i, j, h in ((2, 0, -1), (3, 0, -1), (2, 1, -1), (3, 1, 1)):
        a[i, j] = a[j, i] = Fraction(h)
    return a


square_edges = [(2, 0), (3, 0), (2, 1), (3, 1)]
assert (3, 2) in path_pattern(4, square_edges)
for z in (-3, Fraction(1, 2), 5):
    assert ldl(flux_square(z))[0][3, 2] == 0
flux_lowest = np.linalg.eigvalsh(flux_square(0).astype(float))[0]
assert flux_lowest > -3
flux_zero = ldl(flux_square(-3))[0][3, 2]
flux_detuned = ldl(flux_square(-3, 1))[0][3, 2]
assert flux_detuned != 0
print(f"flux square: lowest level = {flux_lowest:.6f} t")
print(f"flux square, E=-3 t: L_43 = {float(flux_zero):.6f}")
print(f"same, site 2 raised by 1 t: L_43 = {float(flux_detuned):.6f}")

# Triangle with site energies 0, 1, 1: an edge cancels a path at z = 1.
def triangle(z):
    a = np.full((3, 3), Fraction(-1), dtype=object)
    for k, energy in enumerate((0, 1, 1)):
        a[k, k] = Fraction(energy) - Fraction(z)
    return a


triangle_at_1 = ldl(triangle(1))[0][2, 1]
triangle_at_2 = ldl(triangle(2))[0][2, 1]
assert triangle_at_1 == 0 and triangle_at_2 != 0
print(f"triangle, site energies 0,1,1 t: L_32(z=1 t) = "
      f"{float(triangle_at_1):.6f}, L_32(z=2 t) = {float(triangle_at_2):.6f}")

# Ring: pattern, ordering independence and closed form of the last row.
for n in range(4, 15):
    edges = ring_edges(n)
    a = hopping_matrix(n, edges) + 2.5 * np.eye(n)
    found = nonzeros(ldl(a)[0])
    assert found == path_pattern(n, edges)
    assert fills(found, edges) == [(n - 1, j) for j in range(1, n - 2)]
ring7 = bitmasks(7, ring_edges(7))
ring_counts = {fill_count(ring7, p, 7) for p in permutations(range(7))}
assert ring_counts == {7 - 3}
print("ring N=7, fill counts over all orderings:", sorted(ring_counts))

N, E_ring = 6, -2.5
edges = ring_edges(N)
h_ring = hopping_matrix(N, edges)
lower, pivots = ldl(h_ring - E_ring * np.eye(N))
kappa = np.arccosh(-E_ring / 2)
for j in range(1, N):
    formula = -np.sinh(kappa) / np.sinh((j + 1) * kappa)
    if j == N - 1:
        formula -= np.sinh((N - 1) * kappa) / np.sinh(N * kappa)
    assert abs(lower[N - 1, j - 1] - formula) < 1e-13
print(f"ring N={N}: E = {E_ring} t, kappa = {kappa:.6f}, "
      f"lowest level = {np.linalg.eigvalsh(h_ring)[0]:.6f} t")
print("ring fills:", labels(fills(nonzeros(lower), edges)))
for j in range(N - 1):
    print(f"ring L_{N}{j + 1} = {lower[N - 1, j]:.6f}")
print("ring pivots D_1..D_6 (t):", " ".join(f"{d:.6f}" for d in pivots))

# Ladder: fill and update counts for two numberings, and the minimum.
E_ladder = -3.5
for m in range(2, 13):
    for by_rung in (True, False):
        edges = ladder_edges(m, by_rung)
        a = hopping_matrix(2 * m, edges) - E_ladder * np.eye(2 * m)
        found = nonzeros(ldl(a)[0])
        assert len(edges) == 3 * m - 2
        assert found == path_pattern(2 * m, edges)
        expected_fill = m - 1 if by_rung else (m - 1) ** 2
        assert len(fills(found, edges)) == expected_fill
        expected_updates = (6 * m - 5 if by_rung
                            else m * (m + 1) * (m + 2) // 3 - 1)
        assert updates(found, 2 * m) == expected_updates
edges = ladder_edges(4, True)
masks = bitmasks(8, edges)
ladder_counts = [fill_count(masks, p, len(edges))
                 for p in permutations(range(8))]
assert min(ladder_counts) == 4 - 1
print("ladder M=4, all orderings: least fill =", min(ladder_counts),
      ", greatest fill =", max(ladder_counts))
for by_rung, name in ((True, "rung by rung"), (False, "leg by leg")):
    edges = ladder_edges(3, by_rung)
    a = hopping_matrix(6, edges) - E_ladder * np.eye(6)
    lower, _ = ldl(a)
    new = fills(nonzeros(lower), edges)
    print(f"ladder M=3, {name}, fills: {labels(new)}")
    print("  their L values:", " ".join(f"{lower[p]:.6f}" for p in new))

M = 10
size = 2 * M
lowest = np.linalg.eigvalsh(hopping_matrix(size, ladder_edges(M, True)))[0]
assert lowest > E_ladder
print(f"ladder M={M}: E = {E_ladder} t, lowest level = {lowest:.6f} t")
for by_rung, name in ((True, "rung by rung"), (False, "leg by leg")):
    edges = ladder_edges(M, by_rung)
    a = hopping_matrix(size, edges) - E_ladder * np.eye(size)
    found = nonzeros(ldl(a)[0])
    print(f"  {name}: edges {len(edges)}, fills {len(fills(found, edges))}, "
          f"below-diagonal nonzeros {len(found)}, "
          f"updates {updates(found, size)}")

# Block-elimination formula and its walk series, on the leg-by-leg ladder.
lower, pivots = ldl(a)
for i, j in combinations(range(size), 2):
    low, high = i, j
    schur = a[high, low]
    if low:
        schur -= a[high, :low] @ np.linalg.solve(a[:low, :low], a[:low, low])
    assert abs(schur - lower[high, low] * pivots[low]) < 1e-12
high, low = M, M - 1
block = a[:low, :low]
s = np.linalg.eigvalsh(block)[-1] + 0.5
b_matrix = s * np.eye(low) - block
assert b_matrix.min() >= 0
vector = a[:low, low] / s
walk_sum = a[high, low]
for _ in range(1000):
    walk_sum -= a[high, :low] @ vector
    vector = b_matrix @ vector / s
walk_error = abs(walk_sum - lower[high, low] * pivots[low])
assert walk_error < 1e-12
print(f"walk series for L_{high + 1},{low + 1} D_{low + 1} = "
      f"{walk_sum:.6e} t")

# Selected inversion at complex energy; NaN marks entries never computed.
z = 0.5 + 0.2j
edges = ladder_edges(M, True)
a = hopping_matrix(size, edges) - z * np.eye(size)
lower, pivots = ldl(a)
pattern = path_pattern(size, edges)
assert nonzeros(lower) == pattern
selected = np.full((size, size), np.nan + 0j)
for j in reversed(range(size)):
    members = [i for i in range(j + 1, size) if (i, j) in pattern]
    column = lower[members, j]
    values = -selected[np.ix_(members, members)] @ column
    selected[members, j] = values
    selected[j, members] = values
    selected[j, j] = 1 / pivots[j] - column @ values
dense = np.linalg.inv(a)
wanted = [(k, k) for k in range(size)] + sorted(pattern)
error = max(abs(selected[p] - dense[p]) for p in wanted)
assert error < 1e-11
middle = 2 * (M // 2 - 1)
green = -selected[middle, middle]
print(f"selected inversion, M={M}, z = {z.real} + {z.imag}i t")
print(f"  distinct entries computed: {len(wanted)} of "
      f"{size * (size + 1) // 2}")
print(f"  largest difference from dense inverse < 1e-11 1/t: {error < 1e-11}")
print(f"  G at site {middle + 1} = {green.real:.6f} + ({green.imag:.6f})i 1/t")
print(f"  broadened local density of states = {-green.imag / np.pi:.6f} 1/t")

print("all assertions hold")
```

Output:

```
graphs on 5 vertices tested exactly: 1024
flux square: lowest level = -1.414214 t
flux square, E=-3 t: L_43 = 0.000000
same, site 2 raised by 1 t: L_43 = -0.034483
triangle, site energies 0,1,1 t: L_32(z=1 t) = 0.000000, L_32(z=2 t) = 1.000000
ring N=7, fill counts over all orderings: [4]
ring N=6: E = -2.5 t, kappa = 0.693147, lowest level = -2.000000 t
ring fills: (6,2) (6,3) (6,4)
ring L_61 = -0.400000
ring L_62 = -0.190476
ring L_63 = -0.094118
ring L_64 = -0.046921
ring L_65 = -0.523077
ring pivots D_1..D_6 (t): 2.500000 2.100000 2.023810 2.005882 2.001466 1.453846
ladder M=4, all orderings: least fill = 3 , greatest fill = 11
ladder M=3, rung by rung, fills: (3,2) (5,4)
  their L values: -0.088889 -0.121212
ladder M=3, leg by leg, fills: (4,2) (4,3) (5,3) (6,4)
  their L values: -0.088889 -0.027875 -0.097561 -0.008748
ladder M=10: E = -3.5 t, lowest level = -2.918986 t
  rung by rung: edges 28, fills 9, below-diagonal nonzeros 37, updates 55
  leg by leg: edges 28, fills 81, below-diagonal nonzeros 109, updates 439
walk series for L_11,10 D_10 = -2.664266e-05 t
selected inversion, M=10, z = 0.5 + 0.2i t
  distinct entries computed: 57 of 210
  largest difference from dense inverse < 1e-11 1/t: True
  G at site 9 = 0.091507 + (-0.538946)i 1/t
  broadened local density of states = 0.171552 1/t
all assertions hold
```
